\section*{Space-Charge-Limited Current and Leakage in Ferroelectric Films, part 1}

(Sections cited here and not found follow in the second part.)

\section*{First half: the drift current, its contact and its background}

A ferroelectric film of thickness $d$ lies between planar electrodes at $x=0$ and $x=d$. A steady voltage $V=\phi(0)-\phi(d)>0$ drives positive carriers from the left electrode to the right one. The problem is to find the current density $J$ when the charge of the injected carriers controls the field, and to decide when the result can describe leakage.

The algebra uses atomic units: $e=\hbar=m_e=1$ and $4\pi\varepsilon_0=1$. Thus $\varepsilon_0=1/(4\pi)$, and a relative permittivity $\varepsilon_r$ means $\varepsilon=\varepsilon_r/(4\pi)$. Densities $n$ count carriers per volume. When a formula is evaluated in engineering units, the elementary charge $q$ is restored.

The example has $d=300$ nm, $V=3$ V, temperature 300 K, $\varepsilon_r=100$ and remanent polarization $P_r=60\ \mu\mathrm{C/cm^2}$. These are rough round values in the regime of a BiFeO$_3$ film. The mobility $\mu=0.1\ \mathrm{cm^2/Vs}$ is assumed.

\subsection*{(a) What equation determines the field?}

\textbf{Question.} The film is uniformly poled along $+x$. Neglect diffusion, traps, fixed charge and background carriers. Find the differential equation for $E(x)$, and show what the remanent polarization does to it.

\textbf{Solution.} Let the field be small enough that the polarization follows one poled branch linearly. The displacement is then
\begin{equation}
D=P_r+\varepsilon E,\qquad \varepsilon=\frac{dD}{dE}.
\end{equation}
Here $\varepsilon$ is the differential permittivity at fixed domain state. It is not the ratio $D/E$, which would include $P_r$, nor the slope of a hysteresis loop during switching.

Gauss's law relates the divergence of $D$ to the free charge. Since $P_r$ does not depend on position,
\begin{equation}
n=\frac{dD}{dx}=\varepsilon\frac{dE}{dx}.
\end{equation}
The remanent polarization therefore produces no bulk space charge. Its bound surface charge is compensated at the electrodes; the voltage cost of imperfect compensation is treated in part (i).

In steady state, charge conservation gives $dJ/dx=0$. The displacement current $\partial D/\partial t$ also vanishes, so switching and dielectric relaxation must have ended. The drift velocity is $\mu E$, and hence
\begin{equation}
J=\mu nE=\varepsilon\mu E\frac{dE}{dx}
\quad\Longrightarrow\quad
\varepsilon E\frac{dE}{dx}=\frac{J}{\mu}.
\label{eq:field}
\end{equation}

For electrons moving in the same direction, both $E$ and $J$ are negative. Their charge density is $-n$, so $\varepsilon E'=-n$ and $J=\mu nE$. Writing $E=-F$ and $J=-I$ gives $\varepsilon F'=n$ and $I=\mu nF$, the same problem for positive $F$ and $I$.

In this drift problem the field points along the polarization and does not drive it to reverse. Diffusion changes this near the injecting contact, as part (h) shows. With opposite polarity, the domain state can remain fixed if the local field stays below the switching threshold for the duration of the measurement.

\subsection*{(b) What current follows from an ohmic injecting contact?}

\textbf{Question.} The contact can supply an unlimited carrier density. Find $J(V,d)$, the field at the exit and the injected charge per area. Evaluate them for the example.

\textbf{Solution.} At finite current, $E(0)=J/[\mu n(0)]$. An unlimited density therefore means $E(0)=0$. Since $E\,dE/dx=\frac12 d(E^2)/dx$, integration of equation \eqref{eq:field} from zero to $x$ gives
\begin{equation}
E^2(x)=\frac{2Jx}{\varepsilon\mu},\qquad
E(x)=\left(\frac{2J}{\varepsilon\mu}\right)^{1/2}x^{1/2}.
\end{equation}
The positive root is the one that moves positive carriers toward $x=d$. The voltage is the integral of the field:
\begin{align}
V&=\int_0^dE\,dx
=\left(\frac{2J}{\varepsilon\mu}\right)^{1/2}\frac23d^{3/2},\\
V^2&=\frac{8Jd^3}{9\varepsilon\mu}.
\end{align}
Solving for the current gives the Mott--Gurney law,
\begin{equation}
J_{\rm MG}=\frac{9\varepsilon\mu V^2}{8d^3}.
\label{eq:mg}
\end{equation}
Because no explicit carrier charge remains, the formula has the same form in SI units.

Write the field as $E(x)=E_d(x/d)^{1/2}$. Its integral is $V=2E_dd/3$, so
\begin{equation}
E_d=\frac{3V}{2d},\qquad
Q=\int_0^d n\,dx=\varepsilon(E_d-0)=\frac{3\varepsilon V}{2d}.
\end{equation}
The density is $n=\varepsilon E'=3\varepsilon V(x/d)^{-1/2}/(4d^2)$. It diverges at the injecting plane but has a finite integral.

One power of $V$ in the current comes from the injected charge and the other from the drift velocity. At fixed mean field $V/d$, the current falls as $1/d$, because the same charge per area is spread over a greater length.

For the example, $\varepsilon=100(8.854\times10^{-14})\ \mathrm{F/cm}$, and
\begin{equation}
J_{\rm MG}=\frac98
\frac{(8.854\times10^{-12})(0.1)(3)^2}{(3\times10^{-5})^3}
=332\ \mathrm{A/cm^2}.
\end{equation}
The mean field is 0.10 MV/cm and the exit field is 0.15 MV/cm, below a rough breakdown field of 1 MV/cm. The injected charge is $1.33\ \mu\mathrm{C/cm^2}$, about 2\% of $P_r$.

As a direct check, Poisson's equation was integrated numerically from a contact field of $10^{-4}V/d$. The current in units of $\varepsilon\mu V^2/d^3$ came out as 1.125, in agreement with $9/8$.

\subsection*{(c) What if permittivity or mobility depends on field?}

\textbf{Question.} Replace the constants by $\varepsilon(E)$ and $\mu(E)$. Find the current-voltage relation, and estimate the dielectric correction from a Landau model of the poled state.

\textbf{Solution.} Gauss's law now reads $n=\varepsilon(E)E'$, while $J=\mu(E)nE$. Separating variables and integrating gives
\begin{equation}
Jx=\int_0^{E(x)}\varepsilon(F)\mu(F)F\,dF.
\end{equation}
Define the moments
\begin{equation}
M_m(E_d)=\int_0^{E_d}\varepsilon(F)\mu(F)F^m\,dF.
\end{equation}
At the exit, $Jd=M_1$. For the voltage, change the integration variable from $x$ to $E$, using $dx=\varepsilon\mu E\,dE/J$:
\begin{equation}
V=\int_0^dE\,dx=\frac{M_2}{J}=d\frac{M_2}{M_1},
\qquad J=\frac{M_1}{d}.
\label{eq:moments}
\end{equation}
The exit field $E_d$ is the parameter of this current-voltage curve. For constant coefficients, $M_1=\varepsilon\mu E_d^2/2$ and $M_2=\varepsilon\mu E_d^3/3$, which restores equation \eqref{eq:mg}.

Equation \eqref{eq:moments} also gives a scaling law. The ratio $V/d=M_2/M_1$ fixes $E_d$, and $E_d$ fixes $Jd$. Thus $Jd$ is a function of $V/d$ even when $J$ is not quadratic in $V$, provided that the material coefficients do not change with thickness.

For a second-order Landau model, take
\begin{equation}
E=\alpha P+\beta P^3,\qquad \alpha<0,\quad\beta>0.
\end{equation}
At zero field $P=P_r$, so $\alpha=-\beta P_r^2$. The slope there is $dE/dP=\alpha+3\beta P_r^2=2\beta P_r^2$. Equating it to $1/(\chi\varepsilon_0)$, with $\chi=\varepsilon_r-1$, determines $\beta$. With $p=P/P_r$,
\begin{align}
E&=\frac{P_r}{2\chi\varepsilon_0}(p^3-p),\\
\varepsilon(E)&=\varepsilon_0+\frac{dP}{dE}
=\varepsilon_0\left(1+\frac{2\chi}{3p^2-1}\right).
\end{align}
A field along the polarization makes $p>1$ and lowers the differential permittivity. For the example, equation \eqref{eq:moments} gives a current 3\% below the constant-permittivity result. This estimate omits strain coupling and first-order terms.

Field-assisted hopping changes the mobility. If forward and backward rates over a hop length $a$ are multiplied by $e^z$ and $e^{-z}$, with $z=Ea/(2k_BT)$, then $\mu(E)=\mu(0)\sinh z/z$. For a rough length $a=0.4$ nm, the current rises by 0.07\%. Both corrections are small at this voltage.

\subsection*{(d) How good must the injecting contact be?}

\textbf{Question.} The electrode fixes a finite density $n_c$ at $x=0$. Find the two limiting currents and the barrier at which they cross. What does a barrier of 0.8 eV do?

\textbf{Solution.} The contact field is now $E_0=J/(\mu n_c)$. Equation \eqref{eq:field} gives
\begin{equation}
E_d^2=E_0^2+\frac{2Jd}{\varepsilon\mu},\qquad
V=\frac{\varepsilon\mu}{J}\int_{E_0}^{E_d}E^2dE
=\frac{\varepsilon\mu}{3J}(E_d^3-E_0^3).
\end{equation}
For large $n_c$, $E_0$ tends to zero and the Mott--Gurney law returns. For small $n_c$, injected charge hardly changes the field, so $E_0\simeq E_d\simeq V/d$ and
\begin{equation}
J\simeq\frac{\mu n_cV}{d}.
\end{equation}
Equating this current to $J_{\rm MG}$ gives the crossing density
\begin{equation}
n_c^*=\frac{9\varepsilon V}{8d^2}.
\end{equation}
The mobility has cancelled. At this density the full solution gives $0.60J_{\rm MG}$, so the crossing lies within a gradual change of regime.

Suppose that the density at the contact is in equilibrium with the electrode and nondegenerate: $n_c=N_b e^{-\varphi/k_BT}$. Here $\varphi$ is the effective barrier and $N_b$ is the effective band density. Solving $n_c=n_c^*$ yields
\begin{equation}
\varphi^*=k_BT\ln\frac{8N_bd^2}{9\varepsilon V}.
\end{equation}
An isotropic free-electron mass gives $N_b=2.51\times10^{19}\ \mathrm{cm^{-3}}$. Restoring $q$ in $n_c^*$, the example gives $\varphi^*=0.124$ eV. The barrier must lie well below this value for the contact to be ohmic in the present sense. A different or anisotropic mass changes the estimate through $\ln N_b$. The band picture itself is doubtful at the assumed mobility: it implies a mean free path of about 0.007 nm, far below a lattice spacing, so the carriers would hop. If the density of hopping sites, $(0.4\ \mathrm{nm})^{-3}=1.6\times10^{22}\ \mathrm{cm^{-3}}$, replaces $N_b$, then $\varphi^*$ becomes 0.29 eV, and currents proportional to $N_b$, here and in part (f), rise by a factor of about 600.

A carrier at distance $x$ from a metal is attracted to its image at distance $2x$. Its energy, including the applied field, is $-1/(16\pi\varepsilon_{\rm opt}x)-Ex$. The maximum occurs where $1/(16\pi\varepsilon_{\rm opt}x^2)=E$, and it lowers the barrier by
\begin{equation}
\Delta\varphi=\left(\frac{E}{4\pi\varepsilon_{\rm opt}}\right)^{1/2}.
\end{equation}
The optical permittivity applies to an escape faster than the lattice response. With a rough relative value of 6.5 and $E=V/d$, the lowering is 0.047 eV. This is an upper estimate: at the assumed mobility, diffusion over the 2.4 nm to the maximum takes about 20 ps, long enough for the lattice to respond. The static relative permittivity of 100 would give only 0.012 eV and a still smaller current.

A nominal barrier of 0.8 eV then leaves 0.753 eV. With drift in the mean field, the current is estimated as
\begin{equation}
J=qN_b e^{-0.753/0.02585}\frac{\mu V}{d}
=9.0\times10^{-9}\ \mathrm{A/cm^2}.
\end{equation}
Diffusion over the rounded top of the barrier lowers this estimate by a factor of about two. In either case, the contact cannot sustain the trap-free space-charge current.

Tunnelling does not rescue it at the mean field. For a triangular barrier, the tunnelling exponent is
\begin{equation}
2\int_0^{\varphi/E}\sqrt{2(\varphi-Ex)}\,dx
=\frac{4\sqrt2\,\varphi^{3/2}}{3E}.
\end{equation}
Its value is about 489 for 0.8 eV and the free-electron mass. A narrow charged layer or defect states at the interface would require a different calculation.

\subsection*{(e) When do background carriers matter?}

\textbf{Question.} The unbiased film contains $n_0$ mobile carriers per volume, neutralized by fixed charge. Find the crossover from ohmic to space-charge-limited current, and the full drift solution.

\textbf{Solution.} Let the film be much thicker than the Debye length $(\varepsilon V_T/n_0)^{1/2}$, where $V_T$ is the thermal voltage. At small voltage, neutrality then keeps $n\simeq n_0$ over most of the film, and therefore $J\simeq\mu n_0V/d$. Equating this to $J_{\rm MG}$ gives
\begin{equation}
V_x=\frac{8n_0d^2}{9\varepsilon}.
\end{equation}

For any voltage, $\varepsilon E'=J/(\mu E)-n_0$. Define $y=\mu n_0E/J=n_0/n$, which runs from zero at the contact to $y_d<1$ at the exit. Substitution gives
\begin{equation}
dx=\frac{\varepsilon J}{\mu n_0^2}\frac{y}{1-y}\,dy.
\end{equation}
Integrating $dx$ and $E\,dx$ separately yields
\begin{align}
d&=\frac{\varepsilon J}{\mu n_0^2}
\left[-\ln(1-y_d)-y_d\right],\\
V&=\frac{\varepsilon J^2}{\mu^2n_0^3}
\left[-\ln(1-y_d)-y_d-\frac{y_d^2}{2}\right].
\end{align}
For $y_d\ll1$ the brackets become $y_d^2/2$ and $y_d^3/3$. The first equation gives $J=2\mu n_0^2d/(\varepsilon y_d^2)$. Inserting this in the second gives $y_d=4n_0d^2/(3\varepsilon V)$, and hence $J=J_{\rm MG}$.

For an assumed $n_0=10^{16}\ \mathrm{cm^{-3}}$, the crossover is
\begin{equation}
V_x=\frac{8(1.602\times10^{-19})(10^{16})(3\times10^{-5})^2}
{9(8.854\times10^{-12})}=0.145\ \mathrm V.
\end{equation}
This is only a drift estimate. It is less than six times $V_T$, and the Debye length is 120 nm, which is not small beside $d$. If both contacts are ohmic, carriers that diffuse in from them outnumber the background: setting $J=0$ in part (h) gives a density $2\pi^2\varepsilon V_T/d^2$ at the middle of the film, or about $3\times10^{16}\ \mathrm{cm^{-3}}$, even for $n_0=0$. The example then has no ohmic regime governed by $n_0$. In the drift solution at 3 V, the background raises the current by 3.6\% relative to $J_{\rm MG}$. A larger background density moves the crossover upward in proportion.

\section*{Second half: traps, diffusion and the test for leakage}

The film has thickness $d$, voltage $V$, differential permittivity $\varepsilon$, free-carrier density $n$ and mobility $\mu$. The ideal drift current is $J_{\rm MG}=9\varepsilon\mu V^2/(8d^3)$, with exit field $3V/(2d)$ and injected charge per area $3\varepsilon V/(2d)$. For field-dependent coefficients, $Jd=M_1$ and $V/d=M_2/M_1$, where $M_m=\int_0^{E_d}\varepsilon\mu E^m\,dE$ and $E_d$ is the exit field. Atomic units still apply to the algebra. The example has $J_{\rm MG}=332\ \mathrm{A/cm^2}$ at 300 nm, 3 V and 300 K. Its effective band density is $N_b=2.51\times10^{19}\ \mathrm{cm^{-3}}$.

This part has derived the trap-free drift current for an ohmic contact and examined the effects of field-dependent coefficients, a finite contact density and background carriers. What remains is to treat traps, diffusion, electrode screening and self-heating, and to state when the law can describe leakage.
